# Thickness-fringe spacing in incidence angle for asymmetric Bragg reflections: a program that tests the result

```python
"""
Thickness fringes of an epitaxial film in a coplanar Bragg reflection.
Result under test: fringe spacing in incidence angle
    d_omega = lam * sin(eps) / (t * sin(omega + eps)),
and its symmetric limit lam / (2 t cos(theta)).
omega: glancing incidence angle; eps: glancing exit angle;
omega + eps = 2 theta; t: thickness along the normal; lam: wavelength.
The detector is open: it collects all exit directions.
Lengths are in nm and angles in radians unless a label says otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

ARCSEC = np.degrees(1.0) * 3600.0
R_E = physical_constants["classical electron radius"][0] * 1e9

# Rough values for strained Si(0.8)Ge(0.2) on Si(001), near Cu K-alpha.
lam = 0.154
k = 2 * np.pi / lam
a_par, a_perp = 0.543, 0.551
n_cells = 181
t = n_cells * a_perp
absorption_length = 70e3
structure_ratio = 0.5          # |F_h| / F_0, rough
divergence = 12 / ARCSEC       # full width at half maximum, rough
wavelength_spread = 1.5e-4     # relative full width, rough
n_lateral = 100000
period_x = a_par / np.sqrt(2)  # lattice translation along [110]


def bragg_geometry(h_par, h_perp, wavelength, side):
    """Incidence and exit angle; side=+1 means low incidence."""
    theta = np.arcsin(np.hypot(h_par, h_perp) * wavelength / (4 * np.pi))
    phi = np.arctan2(h_par, h_perp)
    return theta, theta - side * phi, theta + side * phi


def spacing(omega, eps, thickness=t):
    return lam * np.sin(eps) / (thickness * np.sin(omega + eps))


def exit_angle(omega, h_x):
    return np.arccos(np.cos(omega) + h_x / k)


def lattice_sum_squared(phase, n):
    """|sum over j=0..n-1 of exp(i j phase)|^2."""
    s = np.sin(phase / 2)
    small = np.abs(s) < 1e-13
    safe = np.where(small, 1.0, s)
    return np.where(small, float(n)**2, (np.sin(n * phase / 2) / safe)**2)


def find_minima(func, low, high, n_grid):
    x = np.linspace(low, high, n_grid)
    y = np.array([func(v) for v in x])
    found = []
    for i in range(1, n_grid - 1):
        if y[i] < y[i - 1] and y[i] <= y[i + 1]:
            res = minimize_scalar(func, bounds=(x[i - 1], x[i + 1]),
                                  method="bounded",
                                  options={"xatol": 1e-6 * (high - low)})
            found.append(res.x)
    return np.array(found)


# The closed geometric sum agrees with the explicit sum.
for phase in (0.013, 1.7, 6.29):
    direct = abs(np.exp(1j * phase * np.arange(n_cells)).sum())**2
    assert np.isclose(direct, lattice_sum_squared(phase, n_cells), rtol=1e-8)

# Slope of normal momentum transfer, by finite differences,
# over random geometries (exit beams beyond 90 degrees included).
rng = np.random.default_rng(3)
for _ in range(200):
    om = rng.uniform(0.1, 1.5)
    ep = rng.uniform(0.1, np.pi - om - 0.05)
    hx = k * (np.cos(ep) - np.cos(om))
    step = 1e-6
    qz = [np.sin(om + s) + np.sin(exit_angle(om + s, hx))
          for s in (-step, step)]
    slope = (qz[1] - qz[0]) / (2 * step)
    assert np.isclose(slope, np.sin(om + ep) / np.sin(ep),
                      rtol=1e-5, atol=1e-6)


def exit_pattern(offset, g, n_x):
    """Exit angles and intensities of a finite lattice near the exit beam."""
    om = g["omega"] + offset
    half = 6 * lam * np.sin(g["omega"]) / (t * np.sin(2 * g["theta"]))
    ep = g["eps"] + np.linspace(-half, half, 7001)
    qx = k * (np.cos(ep) - np.cos(om))
    qz = k * (np.sin(ep) + np.sin(om))
    return ep, (lattice_sum_squared(qx * period_x, n_x)
                * lattice_sum_squared(qz * a_perp, n_cells))


def lattice_minima(g, n_x):
    d = g["formula"]
    scale = float(n_x)**2 * n_cells**2
    return find_minima(lambda x: exit_pattern(x, g, n_x)[1].sum() / scale,
                       -4.6 * d, 4.6 * d, 121)


# Susceptibilities from the number of electrons per unit cell.
def susceptibility(electrons, volume):
    real = -R_E * lam**2 * electrons / (np.pi * volume)
    return real + 1j * lam / (2 * np.pi * absorption_length), \
        real * structure_ratio


chi_film = susceptibility(8 * (0.8 * 14 + 0.2 * 32), a_par**2 * a_perp)
chi_sub = susceptibility(8 * 14, a_par**3)


def two_beam_matrix(mismatch, chi, g0, gh):
    c0, ch = chi
    return np.array([[k * c0 / (2 * g0), k * ch / (2 * g0)],
                     [-k * ch / (2 * gh), -mismatch - k * c0 / (2 * gh)]])


def dynamical_reflectivity(offset, g, substrate=True):
    """Two-beam reflectivity with refraction and absorption, s polarization."""
    om = g["omega"] + offset
    g0, gh = np.sin(om), np.sin(exit_angle(om, g["h_x"]))
    qz = k * (g0 + gh)
    ratio = 0.0
    if substrate:
        m_sub = two_beam_matrix(qz - 8 * np.pi / a_par, chi_sub, g0, gh)
        values, vectors = np.linalg.eig(m_sub)
        j = np.argmax(values.imag)      # the wave that decays with depth
        ratio = vectors[1, j] / vectors[0, j]
    tr = expm(1j * t * two_beam_matrix(qz - g["h_z"], chi_film, g0, gh))
    amp = (ratio * tr[0, 0] - tr[1, 0]) / (tr[1, 1] - ratio * tr[0, 1])
    return abs(amp)**2 * gh / g0


h_z = 2 * np.pi * 4 / a_perp
h_in_plane = 2 * np.pi * 2 * np.sqrt(2) / a_par
cases = []
for h_par, side in ((0.0, 1), (h_in_plane, 1), (h_in_plane, -1)):
    theta, omega, eps = bragg_geometry(h_par, h_z, lam, side)
    g = dict(theta=theta, omega=omega, eps=eps, h_x=-side * h_par, h_z=h_z)
    d = g["formula"] = spacing(omega, eps)
    g["symmetric"] = lam / (2 * t * np.cos(theta))

    # Minima of the lattice sum against the formula.
    minima = lattice_minima(g, n_lateral)
    assert len(minima) == 8
    g["lattice"] = (minima[-1] - minima[0]) / 8
    assert abs(g["lattice"] / d - 1) < 5e-3
    assert abs((minima[4] - minima[3]) / (2 * d) - 1) < 1e-2
    if h_par == 0:
        assert abs(g["lattice"] / g["symmetric"] - 1) < 5e-3

    # Motion of the exit beam gives the spacing in exit angle.
    peaks = []
    for x in (-1.5 * d, 1.5 * d):
        angles, intensity = exit_pattern(x, g, n_lateral)
        peaks.append(angles[np.argmax(intensity)])
    g["exit_spacing"] = lam * np.sin(omega) / (t * np.sin(2 * theta))
    assert abs((peaks[1] - peaks[0]) / 3 / g["exit_spacing"] - 1) < 1e-2

    # Kinematic minima without linearization, orders -5 to -1.
    def residual(x, order):
        om = omega + x
        return (k * (np.sin(om) + np.sin(exit_angle(om, g["h_x"])))
                - h_z - 2 * np.pi * order / t)
    kin = np.array([brentq(residual, -7 * d, 7 * d, args=(m,), xtol=1e-14)
                    for m in range(-5, 0)])
    mid = omega + (kin[0] + kin[1]) / 2
    local = spacing(mid, exit_angle(mid, g["h_x"]))
    assert abs((kin[1] - kin[0]) / local - 1) < 1e-3
    g["drift"] = 100 * ((kin[1] - kin[0]) / d - 1)

    # Dynamical curve of film on substrate, same orders.
    dyn = find_minima(lambda x: dynamical_reflectivity(x, g),
                      -5.4 * d, -0.5 * d, 90)
    assert len(dyn) == 5
    g["dynamical"] = (dyn[-1] - dyn[0]) / 4
    kin_mean = (kin[-1] - kin[0]) / 4
    g["dyn_change"] = 100 * (g["dynamical"] / kin_mean - 1)
    assert abs(g["dyn_change"]) < 1.0
    g["shift"] = np.mean(dyn - kin)
    g["film_peak"] = max(dynamical_reflectivity(x, g, False)
                         for x in np.linspace(-d, d, 201))

    # Thickness recovered from the dynamical curve.
    mid = omega + (dyn[0] + dyn[-1]) / 2
    g["t_good"] = spacing(mid, exit_angle(mid, g["h_x"]), 1.0) \
        / g["dynamical"]
    g["t_symmetric"] = lam / (2 * np.cos(theta) * g["dynamical"])
    assert abs(g["t_good"] / t - 1) < 1e-2

    # Blur by divergence and wavelength spread.
    up = bragg_geometry(h_par, h_z, lam * (1 + wavelength_spread / 2), side)
    dn = bragg_geometry(h_par, h_z, lam * (1 - wavelength_spread / 2), side)
    g["dispersion"] = up[1] - dn[1]
    assert np.isclose(g["dispersion"], np.tan(theta) * wavelength_spread,
                      rtol=1e-5)
    g["blur"] = np.hypot(divergence, g["dispersion"])
    sigma = g["blur"] / np.sqrt(8 * np.log(2))
    x = np.linspace(-8 * sigma, 8 * sigma, 4001)
    weight = np.exp(-x**2 / (2 * sigma**2))
    g["contrast"] = (weight * np.cos(2 * np.pi * x / d)).sum() / weight.sum()
    assert np.isclose(g["contrast"],
                      np.exp(-2 * (np.pi * sigma / d)**2), atol=1e-6)
    cases.append(g)

# Interchanging the beams interchanges the two spacings
# (lattice sum against the formula for the exit angle).
assert abs(cases[1]["lattice"] / cases[2]["exit_spacing"] - 1) < 5e-3
half_width = lattice_minima(cases[2], n_lateral // 2)
assert len(half_width) == 8
width_shift = 100 * ((half_width[-1] - half_width[0]) / 8
                     / cases[2]["lattice"] - 1)
assert abs(width_shift) < 0.5


def row(label, key, factor=1.0, fmt=".2f"):
    values = "  ".join(format(factor * g[key], fmt) for g in cases)
    print(f"{label}: {values}")


print(f"wavelength (nm): {lam:.3f}")
print(f"in-plane lattice period, rough (nm): {a_par:.3f}")
print(f"normal lattice period, rough (nm): {a_perp:.3f}")
print(f"number of cells in depth: {n_cells}")
print(f"film thickness (nm): {t:.2f}")
print(f"absorption length, rough (um): {absorption_length / 1e3:.0f}")
print(f"structure-factor ratio, rough: {structure_ratio:.2f}")
print(f"beam divergence, rough (arcsec): {divergence * ARCSEC:.0f}")
print(f"relative wavelength spread, rough: {wavelength_spread:.1e}")
print(f"film susceptibility, real part: {chi_film[0].real:.2e}")
print(f"lateral width of lattice sum (um): {n_lateral*period_x/1e3:.1f}")
print("columns: 004 | 224 low incidence | 224 high incidence")
row("Bragg angle theta (deg)", "theta", np.degrees(1))
row("incidence angle (deg)", "omega", np.degrees(1))
row("exit angle (deg)", "eps", np.degrees(1))
for name, key in (("incidence", "omega"), ("exit", "eps")):
    print(f"{name} direction cosine: "
          + "  ".join(f"{np.sin(g[key]):.4f}" for g in cases))
print("sin(2 theta): "
      + "  ".join(f"{np.sin(2 * g['theta']):.4f}" for g in cases))
row("fringe spacing, formula (arcsec)", "formula", ARCSEC)
row("fringe spacing, formula (deg)", "formula", np.degrees(1), ".4f")
row("fringe spacing, lattice sum (arcsec)", "lattice", ARCSEC)
row("symmetric formula (arcsec)", "symmetric", ARCSEC)
row("spacing in exit angle (arcsec)", "exit_spacing", ARCSEC)
row("spacing, dynamical, orders -5 to -1 (arcsec)", "dynamical", ARCSEC)
row("dynamical change of spacing (%)", "dyn_change", 1, ".3f")
row("shift of minima, dynamical - kinematic (arcsec)", "shift", ARCSEC)
row("spacing of orders -5,-4 against formula (%)", "drift")
row("peak reflectivity of film alone, s polarization", "film_peak", 1, ".5f")
row("thickness recovered, local formula (nm)", "t_good")
row("thickness from symmetric formula (nm)", "t_symmetric", 1, ".1f")
row("blur by wavelength spread (arcsec)", "dispersion", ARCSEC, ".1f")
row("total blur (arcsec)", "blur", ARCSEC, ".1f")
row("fringe contrast left after blur, spacing at peak", "contrast", 1, ".3f")
print(f"224 high: spacing shift at half lateral width (%): "
      f"{width_shift:.3f}")
print("all tests passed")
```

Printed output:

```
wavelength (nm): 0.154
in-plane lattice period, rough (nm): 0.543
normal lattice period, rough (nm): 0.551
number of cells in depth: 181
film thickness (nm): 99.73
absorption length, rough (um): 70
structure-factor ratio, rough: 0.50
beam divergence, rough (arcsec): 12
relative wavelength spread, rough: 1.5e-04
film susceptibility, real part: -1.84e-05
lateral width of lattice sum (um): 38.4
columns: 004 | 224 low incidence | 224 high incidence
Bragg angle theta (deg): 33.99  43.47  43.47
incidence angle (deg): 33.99  7.81  79.13
exit angle (deg): 33.99  79.13  7.81
incidence direction cosine: 0.5590  0.1359  0.9821
exit direction cosine: 0.5590  0.9821  0.1359
sin(2 theta): 0.9270  0.9986  0.9986
fringe spacing, formula (arcsec): 192.06  313.24  43.35
fringe spacing, formula (deg): 0.0534  0.0870  0.0120
fringe spacing, lattice sum (arcsec): 192.07  313.24  43.36
symmetric formula (arcsec): 192.06  219.44  219.44
spacing in exit angle (arcsec): 192.06  43.35  313.24
spacing, dynamical, orders -5 to -1 (arcsec): 191.70  313.13  41.92
dynamical change of spacing (%): 0.000  -0.052  0.007
shift of minima, dynamical - kinematic (arcsec): 4.09  16.09  2.15
spacing of orders -5,-4 against formula (%): -0.28  0.03  -4.94
peak reflectivity of film alone, s polarization: 0.00112  0.00261  0.00261
thickness recovered, local formula (nm): 99.73  99.78  99.81
thickness from symmetric formula (nm): 99.9  69.9  522.0
blur by wavelength spread (arcsec): 20.9  29.3  29.3
total blur (arcsec): 24.1  31.7  31.7
fringe contrast left after blur, spacing at peak: 0.946  0.964  0.149
224 high: spacing shift at half lateral width (%): 0.019
all tests passed
```
